Dear Marta,

One capacitance reading on your p⁺ GaAs / N-InGaP emitter junction contains two depleted layers in series. The seven problems below separate them, and the last two use the numbers of your junction.

**Premises and signs.** The interface is the plane $x=0$. The p side fills $x<0$, with permittivity $\varepsilon_1$ and a uniform density $N_a$ of ionized acceptors. The N side fills $x>0$, with permittivity $\varepsilon_2$ and a uniform density $N_d$ of ionized donors. The capital N records that the emitter is assumed to have the wider gap. Both $\varepsilon_1$ and $\varepsilon_2$ are absolute permittivities, and $q>0$ is the elementary charge.

I assume that mobile carriers are absent for $-x_p<x<x_n$, that the material outside this range is neutral and free of field, and that the interface carries no sheet charge. The macroscopic potential $\varphi$ is continuous, and any atomic-scale potential step at the interface is counted in the band offset. The applied voltage $V$ is that of the p side relative to the N side, so reverse bias means $V<0$. All of it drops across the depleted layers, which gives

$$U\equiv\varphi(x_n)-\varphi(-x_p)=V_{bi}-V>0 .$$

## Problem 1. Charge balance

Find the displacement in both layers and the relation between $x_p$ and $x_n$.

**Solution.** The electric field points from the donors to the acceptors, along $-x$. Let $D(x)=\varepsilon\,d\varphi/dx$ be the displacement counted positive in that direction. Gauss's law then reads $dD/dx=-\rho$, where $\rho$ is the charge density. On the p side $\rho=-qN_a$, and on the N side $\rho=+qN_d$. Since $D$ vanishes at both outer edges,

$$D=qN_a(x+x_p)\quad(-x_p<x<0),\qquad D=qN_d(x_n-x)\quad(0<x<x_n).$$

Without sheet charge, $D$ is continuous at $x=0$. Equating the two expressions there gives

$$N_a x_p=N_d x_n .$$

The common value $Q=qN_ax_p=qN_dx_n$ is the magnitude of the charge per area in either layer, and it equals $D(0)$. The field strength itself jumps: it is $Q/\varepsilon_1$ just inside the p side and $Q/\varepsilon_2$ just inside the N side.

## Problem 2. Partition of the potential

How does $U$ divide into a part $V_1$ on the p side and a part $V_2$ on the N side?

**Solution.** Integrate $d\varphi/dx=D/\varepsilon$ over each layer:

$$V_1=\int_{-x_p}^{0}\frac{qN_a(x+x_p)}{\varepsilon_1}\,dx=\frac{qN_ax_p^2}{2\varepsilon_1},\qquad V_2=\int_0^{x_n}\frac{qN_d(x_n-x)}{\varepsilon_2}\,dx=\frac{qN_dx_n^2}{2\varepsilon_2}.$$

Written with the common charge $Q$, these become

$$V_1=\frac{Q^2}{2q\,\varepsilon_1N_a},\qquad V_2=\frac{Q^2}{2q\,\varepsilon_2N_d}.$$

The charge cancels in the ratio:

$$\frac{V_1}{V_2}=\frac{\varepsilon_2N_d}{\varepsilon_1N_a}.$$

With $V_1+V_2=U$ the two shares are

$$\frac{V_1}{U}=\frac{\varepsilon_2N_d}{\varepsilon_1N_a+\varepsilon_2N_d},\qquad \frac{V_2}{U}=\frac{\varepsilon_1N_a}{\varepsilon_1N_a+\varepsilon_2N_d}.$$

The side with the smaller product of permittivity and doping takes the larger share. The shares do not depend on bias, so a change of $V$ is divided in the same proportion as $U$ itself.

## Problem 3. Depletion widths

Express $x_p$ and $x_n$ through $U$.

**Solution.** Insert $x_n=N_ax_p/N_d$ into $U=V_1+V_2$:

$$U=\frac{qN_ax_p^2}{2\varepsilon_1}+\frac{qN_a^2x_p^2}{2\varepsilon_2N_d}=\frac{qN_a\,(\varepsilon_1N_a+\varepsilon_2N_d)}{2\varepsilon_1\varepsilon_2N_d}\,x_p^2 .$$

Taking the positive root, and then using charge balance for the other width, gives

$$x_p=\sqrt{\frac{2\varepsilon_1\varepsilon_2N_d\,(V_{bi}-V)}{qN_a(\varepsilon_1N_a+\varepsilon_2N_d)}},\qquad x_n=\sqrt{\frac{2\varepsilon_1\varepsilon_2N_a\,(V_{bi}-V)}{qN_d(\varepsilon_1N_a+\varepsilon_2N_d)}}.$$

Both widths grow as the square root of $U$, and their ratio $x_p/x_n=N_d/N_a$ contains no permittivity.

## Problem 4. Capacitance

Find the differential capacitance per area, assuming that the depletion edges follow the voltage quasi-statically.

**Solution.** The p-side layer carries the charge $-Q$ per area. Because $dU=-dV$, its response to $V$ is

$$\frac CA=\frac{d(-Q)}{dV}=\frac{dQ}{dU}.$$

It helps to collect the materials data in

$$S=\frac1{\varepsilon_1N_a}+\frac1{\varepsilon_2N_d}=\frac{\varepsilon_1N_a+\varepsilon_2N_d}{\varepsilon_1\varepsilon_2N_aN_d}.$$

Adding the two drops of Problem 2 gives $U=SQ^2/(2q)$, hence $Q=\sqrt{2qU/S}$. Differentiation yields $dQ/dU=\sqrt{q/(2SU)}$, or in full

$$\frac CA=\sqrt{\frac{q\,\varepsilon_1\varepsilon_2N_aN_d}{2(\varepsilon_1N_a+\varepsilon_2N_d)(V_{bi}-V)}} .$$

A second route gives the same answer. The added charge sits at the two outer edges, so the layers act as two plate capacitors in series:

$$\frac AC=\frac{x_p}{\varepsilon_1}+\frac{x_n}{\varepsilon_2}=\frac{Q}{q}\,S=\frac{dU}{dQ}.$$

For $N_a\to\infty$ at fixed $U$ the p-side term drops out of $S$, and $C/A\to\sqrt{q\varepsilon_2N_d/(2U)}$.

For plotting, square and invert:

$$\left(\frac AC\right)^2=\frac{2S}{q}\,(V_{bi}-V).$$

This is a straight line in $V$. Extrapolated to zero it meets the axis at $V=V_{bi}$, and its slope has the magnitude $m=2S/q$.

## Problem 5. Built-in voltage

Relate $V_{bi}$ to the band offset and to the Fermi levels of the two neutral regions.

**Solution.** Set $V=0$, so that a single Fermi level $E_F$ runs through the junction. Let $E_{g1}$ be the gap of the p side and $\delta_p=E_F-E_v$ the height of the Fermi level above the valence edge in the neutral p region. Let $\delta_N=E_c-E_F$ be its depth below the conduction edge in the neutral N region. Let $\Delta E_c$ be the step of the conduction edge at the interface, positive when the edge is higher on the N side.

Now follow the conduction edge from left to right. It starts at $E_{g1}-\delta_p$ above $E_F$. It bends down by $qV_1$, steps up by $\Delta E_c$, bends down by $qV_2$, and ends at $\delta_N$ above $E_F$:

$$E_{g1}-\delta_p-qV_1+\Delta E_c-qV_2=\delta_N .$$

At zero bias $V_1+V_2=V_{bi}$, so

$$qV_{bi}=E_{g1}+\Delta E_c-\delta_p-\delta_N .$$

The two Fermi energies follow from neutrality. For parabolic bands with effective densities of states $N_v$ (p side) and $N_c$ (N side), and with minority carriers left out,

$$N_a=N_v\,\mathcal F_{1/2}\!\left(-\frac{\delta_p}{k_BT}\right),\qquad N_d=N_c\,\mathcal F_{1/2}\!\left(-\frac{\delta_N}{k_BT}\right),$$

$$\mathcal F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{\,t-\eta}} .$$

This form covers degenerate doping as well.

## Problem 6. Your emitter junction

The emitter is In$_y$Ga$_{1-y}$P with $y$ = 0.49. Find the voltage shares, widths and capacitance at 300 K for reverse biases of 1 V and 2 V.

**Data.** For GaAs I use the compiled relative permittivity 12.87 (Rakita 2019) and the compiled gap 1.42 eV (Wing 2021), both for 300 K, and I assume that doping leaves them unchanged. The remaining parameters are assumed, so the results belong to this model of your junction:

- doping $N_a$ = 5 × 10¹⁸ cm⁻³ and $N_d$ = 3 × 10¹⁷ cm⁻³;
- emitter relative permittivity 11.8;
- conduction-band step $\Delta E_c$ = 0.2 eV;
- effective densities of states $N_v$ = 9 × 10¹⁸ cm⁻³ and $N_c$ = 8 × 10¹⁷ cm⁻³.

**Solution.** Solving the two neutrality conditions numerically gives $\delta_p$ = 10.2 meV and $\delta_N$ = 21.9 meV. The band-edge balance then gives $V_{bi}$ = 1.59 V.

The p side takes the fraction 0.0521 of the total drop, at either bias. The formulas of Problems 2 to 4 supply the rest:

| Quantity | Reverse bias 1 V | Reverse bias 2 V |
|---|---|---|
| $U$ (V) | 2.59 | 3.59 |
| $V_1$, GaAs (V) | 0.135 | 0.187 |
| $V_2$, InGaP (V) | 2.45 | 3.40 |
| $x_p$ (nm) | 6.20 | 7.30 |
| $x_n$ (nm) | 103 | 122 |
| $C/A$ (nF/cm²) | 95.9 | 81.4 |

The small drop $V_1$ invites a check: does it remove the holes at the interface? Take the hole quasi-Fermi level as flat from the neutral p region to $x=0$. The bending $qV_1$ lowers the argument of the Fermi integral, and the hole density at the interface, relative to $N_a$, is

$$\frac{p(0)}{N_a}=\frac{N_v}{N_a}\,\mathcal F_{1/2}\!\left(-\frac{\delta_p+qV_1}{k_BT}\right).$$

At 1 V reverse bias this is 0.00656, less than one hundredth. It is smaller still at 2 V, because $V_1$ is larger there and $\mathcal F_{1/2}$ increases with its argument. At the interface, then, the acceptors do supply nearly all of the p-side space charge.

## Problem 7. Reading the junction backwards

Suppose you know the two capacitances in the table, the permittivities, $N_a$, the GaAs gap and the effective densities of states. Recover $N_d$ and $\Delta E_c$.

**Solution.** Let $R=-V$ be the reverse bias. Two points fix the slope of the line from Problem 4:

$$m=\frac{(A/C_b)^2-(A/C_a)^2}{R_b-R_a}=\frac{2S}{q}.$$

If you assigned the whole slope to the emitter, you would set $S=1/(\varepsilon_2N_{app})$ and obtain an apparent donor density

$$N_{app}=\frac{2}{q\varepsilon_2m}=N_d\,\frac{\varepsilon_1N_a}{\varepsilon_1N_a+\varepsilon_2N_d}=N_d\,\frac{V_2}{U}.$$

Here that is 2.84 × 10¹⁷ cm⁻³. It falls short of $N_d$ by the fraction $V_1/U$, which is the share of the voltage that the GaAs takes. Subtracting the p-side term removes the shortfall:

$$\frac1{\varepsilon_2N_d}=\frac{qm}{2}-\frac1{\varepsilon_1N_a}.$$

With unrounded capacitances this returns $N_d$ = 3.00 × 10¹⁷ cm⁻³, the density put in.

The intercept gives the built-in voltage,

$$V_{bi}=\frac{(A/C_a)^2}{m}-R_a ,$$

which comes to 1.59 V. With $N_d$ now known, neutrality supplies $\delta_N$, and the band-edge balance can be solved for the step:

$$\Delta E_c=qV_{bi}-E_{g1}+\delta_p+\delta_N .$$

The result is 0.200 eV, again the value put in. At fixed $\delta_p$ and $\delta_N$, an error in the intercept passes into $\Delta E_c$ one to one: each millivolt shifts the step by one millielectronvolt. The slope tells you the doping, and the intercept tells you the band step.

Yours,
Jonas